# Nucleation gain at fixed mean current

Rectangular current pulses and a direct current can deliver the same charge per unit time while acting at different overpotentials. This appendix derives the ratio of their time-averaged nucleation rates, first for a constant kinetic prefactor and then for a prefactor set by the discharge current.

## Premises and conventions

The cathodic overpotential is $\eta=E_{\mathrm{eq}}-E>0$, where $E_{\mathrm{eq}}$ is the equilibrium potential of the bulk deposit in the same electrolyte. Ohmic drops and the potential drop in the substrate's space-charge layer are not part of $\eta$. Cathodic current densities $j$ are counted positive, $e>0$ is the elementary charge, $k$ is Boltzmann's constant, and $\ln$ is the natural logarithm.

1. The current density is $j_p$ during a fraction $g$ of each period, with $0<g<1$, and zero during the rest. The direct current has the density $j_{\mathrm{dc}}$ equal to the pulsed mean. Both modes are compared at the same active area, temperature and ion concentration at the surface.
2. While current flows, the kinetics are Tafel: $j=j_0\exp(\eta/b)$, with the same $j_0$ and $b$ in both modes. During the off-time $\eta=0$.
3. The overpotential and the distribution of cluster sizes follow the current without delay. The density $N$ of free nucleation sites is constant.
4. A nucleus is a spherical cap of radius of curvature $r$ and contact angle $\theta$, with $0<\theta\le\pi$. Its atomic volume $v$ and its interfacial energies are independent of $r$ and $\eta$, and strain energy is absent.
5. The stationary nucleation rate per area is $J=J_0\exp(-\Delta G^*/kT)$, where $\Delta G^*$ is the free-energy barrier. At first $J_0$ is taken as independent of $\eta$.

## Peak overpotential

The mean current density of the pulses is $gj_p+(1-g)\cdot 0$. Setting it equal to $j_{\mathrm{dc}}$ gives

$$j_p=\frac{j_{\mathrm{dc}}}{g}.$$

The Tafel law applied to both current densities gives

$$\frac1g=\frac{j_p}{j_{\mathrm{dc}}}=\exp\!\left(\frac{\eta_p-\eta_{\mathrm{dc}}}{b}\right),$$

and hence

$$\eta_p=\eta_{\mathrm{dc}}+b\ln\frac1g .$$

Here $b$ is the overpotential increment per factor $\mathrm e$ in current, not per decade.

## Nucleation barrier

At $E_{\mathrm{eq}}$, transferring an ion of charge $ze$ and $z$ electrons into the bulk deposit leaves the free energy unchanged. Lowering the electrode potential by $\eta$ raises the energy of the $z$ electrons by $ze\eta$. Deposition of one atom into the bulk therefore changes the free energy by $-ze\eta$.

The volume of the cap is

$$V=\int_{r\cos\theta}^{r}\pi(r^2-x^2)\,dx=\frac{4\pi}{3}r^3\Phi,\qquad
\Phi=\frac{(2+\cos\theta)(1-\cos\theta)^2}{4}.$$

Let $\gamma$ be the energy per area between deposit and electrolyte. The curved face has area $2\pi r^2(1-\cos\theta)$. The base, of area $\pi r^2\sin^2\theta$, replaces substrate–electrolyte interface by substrate–deposit interface. By Young's law this replacement changes the energy per area by $-\gamma\cos\theta$. The total interfacial cost is

$$\pi r^2\gamma\left[2(1-\cos\theta)-\cos\theta\,(1-\cos^2\theta)\right]=4\pi r^2\gamma\Phi .$$

The cap contains $V/v$ atoms, so its free energy of formation is

$$\Delta G(r)=\Phi\left(4\pi r^2\gamma-\frac{4\pi}{3}r^3\frac{ze\eta}{v}\right).$$

Its derivative,

$$\frac{d\Delta G}{dr}=4\pi r\Phi\left(2\gamma-\frac{ze\eta}{v}r\right),$$

changes from positive to negative at

$$r^*=\frac{2\gamma v}{ze\eta}.$$

This point is the maximum. Substitution yields

$$\Delta G^*=\frac{16\pi\gamma^3v^2\Phi}{3z^2e^2\eta^2}.$$

With

$$K=\frac{16\pi\gamma^3v^2\Phi}{3z^2e^2kT},$$

which has the unit of voltage squared, the rate becomes

$$J(\eta)=J_0\exp\!\left(-\frac{K}{\eta^2}\right).$$

## Instantaneous and time-averaged gain

For constant $J_0$, the rate during the pulse exceeds the direct-current rate by the factor

$$Q=\frac{J(\eta_p)}{J(\eta_{\mathrm{dc}})}
=\exp\!\left[K\left(\frac1{\eta_{\mathrm{dc}}^2}-\frac1{\eta_p^2}\right)\right].$$

As $\eta\to0^+$, the exponent $-K/\eta^2$ tends to $-\infty$, so the off-time rate is zero. For a period $\tau$, the time average is

$$\overline J=\frac1\tau\int_0^\tau J\,dt=gJ(\eta_p).$$

Division by $J(\eta_{\mathrm{dc}})$ gives the gain at fixed mean current:

$$\boxed{G=\frac{\overline J}{J(\eta_{\mathrm{dc}})}
=g\exp\!\left[K\left(\frac1{\eta_{\mathrm{dc}}^2}-\frac1{\left(\eta_{\mathrm{dc}}+b\ln(1/g)\right)^2}\right)\right]}$$

The factor $g$ accounts for the shorter time available for nucleation, and the exponential accounts for the lower barrier.

## When the gain exceeds one

The number of atoms in the critical nucleus is

$$n^*(\eta)=\frac{4\pi r^{*3}\Phi}{3v}=\frac{2KkT}{ze\eta^3}.$$

Therefore

$$\frac{d\ln J}{d\eta}=\frac{2K}{\eta^3}=\frac{ze}{kT}\,n^*(\eta).$$

Write $\ell$ for the logarithm of the current ratio, so that $\eta=\eta_{\mathrm{dc}}+b\ell$ and $\ell$ runs from 0 to $\ln(1/g)$. Since $\ln g=-\int_0^{\ln(1/g)}d\ell$,

$$\ln G=\int_0^{\ln(1/g)}\left[\frac{zeb}{kT}\,n^*(\eta_{\mathrm{dc}}+b\ell)-1\right]d\ell .$$

Define the apparent transfer coefficient $\alpha$ by $b=kT/(\alpha e)$. The first term in the bracket is then $zn^*/\alpha$. Because $n^*$ decreases as $\eta$ increases, its smallest value on the interval is $n^*(\eta_p)$. The condition

$$n^*(\eta_p)\ge\frac{\alpha}{z}$$

makes the bracket positive everywhere before the upper limit. It is thus sufficient for $G>1$.

## Prefactor set by the discharge current

Now replace the constant $J_0$ by the classical product $J_0=N\,w^*Z$, where $w^*$ is the attachment rate at the critical nucleus and $Z$ is the Zeldovich factor. Let atoms attach by direct discharge on the curved face at the current density $j(\eta)$. Then

$$w^*=2\pi r^{*2}(1-\cos\theta)\frac{j}{ze}.$$

In terms of the atom number $n$, the free energy has the form $\Delta G(n)=-nze\eta+Cn^{2/3}$. The condition $\Delta G'(n^*)=0$ gives $C=\frac32ze\eta\,n^{*1/3}$, and hence

$$-\Delta G''(n^*)=\frac{ze\eta}{3n^*}.$$

The Zeldovich factor follows as

$$Z=\sqrt{\frac{-\Delta G''(n^*)}{2\pi kT}}
=\sqrt{\frac{ze\eta}{6\pi kTn^*}}
=\frac{v}{2\pi r^{*2}}\sqrt{\frac{\gamma}{\Phi kT}},$$

where the last step uses $ze\eta=2\gamma v/r^*$ and $n^*=4\pi r^{*3}\Phi/(3v)$. The radius cancels in the product:

$$J_0=N\,\frac{j}{ze}\,v(1-\cos\theta)\sqrt{\frac{\gamma}{\Phi kT}}.$$

Thus $J_0$ is proportional to $j$. The prefactor rises by $j_p/j_{\mathrm{dc}}=1/g$ during the pulse, so the instantaneous ratio is $Q/g$. Averaging multiplies this ratio by $g$, and the gain becomes

$$G_j=g\cdot\frac1g\,Q=Q .$$

Since $\eta_p>\eta_{\mathrm{dc}}$ for $g<1$, this gain exceeds one for every duty cycle covered by the premises.

## Numerical illustration: model of gold on doped silicon

Consider a model metal deposit on a doped semiconductor, representing gold on doped silicon. The given conditions are $T$ = 300 K, $g$ = 0.5 and $\eta_{\mathrm{dc}}$ = 0.15 V. The assumed parameters are $\gamma$ = 0.5 J/m², $v$ = 0.017 nm³, $\cos\theta$ = 0.5, $z$ = 1 and $\alpha$ = 0.5. The results belong to this model and are not measured properties of gold or silicon.

The derived quantities are:

| Quantity | Value |
|---|---:|
| Shape factor $\Phi$ | 0.156 |
| Tafel parameter $b$ | 51.7 mV |
| Barrier parameter $K$ | 0.890 V² |
| Peak overpotential $\eta_p$ | 0.186 V |
| Critical size $n^*(\eta_{\mathrm{dc}})$ | 13.6 atoms |
| Critical size $n^*(\eta_p)$ | 7.17 atoms |

The exponent is $K(1/\eta_{\mathrm{dc}}^2-1/\eta_p^2)$ = 13.8, which gives $Q$ = 9.63 × 10⁵. For a constant prefactor, the time-averaged gain is

$G=gQ$ = 4.81 × 10⁵.

For a prefactor proportional to the discharge current, it is $G_j=Q$ = 9.63 × 10⁵. The critical size during the pulse exceeds $\alpha/z$, so the sufficient condition for $G>1$ is met. At the same mean current, the pulses in this model therefore produce more nuclei per unit time than the direct current under either prefactor premise.